\section{Real relaxation spectra near detailed-balanced equilibrium}

A closed, well-mixed system at constant temperature and volume contains $n$ species with concentrations $c_i$. They react through reversible elementary steps $j$. The forward direction of step $j$ consumes $\nu^-_{ij}$ and forms $\nu^+_{ij}$ molecules of species $i$, and the stoichiometric matrix is $N_{ij}=\nu^+_{ij}-\nu^-_{ij}$. With mass-action kinetics,
\begin{equation}
\frac{d\mathbf c}{dt}=N\mathbf r(\mathbf c),\qquad
r_j=k_j^+\prod_i c_i^{\nu^-_{ij}}-k_j^-\prod_i c_i^{\nu^+_{ij}} .
\label{eq:massaction}
\end{equation}
The equilibrium $\mathbf c^*$ has positive concentrations and obeys detailed balance: in every step the forward and reverse rates are equal. Their common value is the exchange rate $r^0_j>0$,
\begin{equation}
r^0_j=k_j^+\prod_i (c_i^*)^{\nu^-_{ij}}=k_j^-\prod_i (c_i^*)^{\nu^+_{ij}} .
\label{eq:db}
\end{equation}
Write $C=\mathrm{diag}(c_i^*)$ and $R_0=\mathrm{diag}(r^0_j)$. A mode proportional to $e^{-\lambda t}$ has relaxation rate $\lambda$, so $\lambda$ is minus an eigenvalue of the Jacobian.

\subsection*{Problem 1. The Jacobian at equilibrium}

Linearise \eqref{eq:massaction} about $\mathbf c^*$ and express the Jacobian $J$ through $N$, $R_0$ and $C$.

\textbf{Solution.} Differentiating a product of powers with respect to $c_i$ multiplies it by the exponent of $c_i$ and divides it by $c_i$. At equilibrium both products in $r_j$, taken with their rate constants, equal $r^0_j$. Hence
\begin{equation}
\left.\frac{\partial r_j}{\partial c_i}\right|_{*}
=r^0_j\,\frac{\nu^-_{ij}-\nu^+_{ij}}{c_i^*}
=-\,r^0_j\,\frac{N_{ij}}{c_i^*} .
\end{equation}
In matrix form the derivative of $\mathbf r$ is $-R_0N^{T}C^{-1}$. Multiplication by $N$ from the left gives, for the deviation $\delta\mathbf c=\mathbf c-\mathbf c^*$ to first order,
\begin{equation}
\frac{d\,\delta\mathbf c}{dt}=J\,\delta\mathbf c,\qquad
J=-N R_0 N^{T} C^{-1}.
\label{eq:J}
\end{equation}
Detailed balance entered where the two one-way rates of each step were replaced by one number.

\subsection*{Problem 2. Reality and sign of the spectrum}

Show that $J$ is diagonalisable with real eigenvalues, none of them positive. Count the zero eigenvalues and state what they mean.

\textbf{Solution.} $J$ itself need not be symmetric, but rescaling each concentration by $\sqrt{c_i^*}$ makes it so:
\begin{equation}
S=C^{-1/2}JC^{1/2}=-BB^{T},\qquad B=C^{-1/2}NR_0^{1/2}.
\label{eq:S}
\end{equation}
$S$ is real and symmetric, so it has real eigenvalues and a complete set of orthogonal eigenvectors. For any real vector $\mathbf v$,
\begin{equation}
\mathbf v^{T}S\mathbf v=-\left|B^{T}\mathbf v\right|^2\le 0 ,
\end{equation}
so no eigenvalue is positive. $J$ is similar to $S$ and shares its eigenvalues. If $\mathbf v$ is an eigenvector of $S$, then $\mathbf u=C^{1/2}\mathbf v$ is one of $J$. Orthogonality of the vectors $\mathbf v$ becomes a weighted orthogonality of the vectors $\mathbf u$:
\begin{equation}
\mathbf u_k^{T}C^{-1}\mathbf u_l=0\qquad(\lambda_k\neq\lambda_l).
\label{eq:orth}
\end{equation}

An eigenvalue vanishes when $B^{T}\mathbf v=0$, that is, when $N^{T}C^{-1/2}\mathbf v=0$. There are $n-\mathrm{rank}\,N$ independent solutions, as many as there are independent linear conservation laws $\boldsymbol\ell^{T}\mathbf c=\text{const}$ with $\boldsymbol\ell^{T}N=0$.

Let $\mathbf c^*$ be the equilibrium with the same conserved totals as the initial state. Then $\delta\mathbf c$ lies in the column space of $N$. Every eigenvector of $J$ with a nonzero eigenvalue lies there too, because $\mathbf u=-J\mathbf u/\lambda$. There are $\mathrm{rank}\,N$ such independent eigenvectors, so they span this space. The deviation therefore contains decaying modes and no constant part.

The nonzero eigenvalues of $BB^{T}$ are also those of the matrix
\begin{equation}
\Gamma=B^{T}B=R_0^{1/2}N^{T}C^{-1}NR_0^{1/2},
\label{eq:Gamma}
\end{equation}
whose size is the number of steps. This form is convenient when there are few reactions.

\subsection*{Problem 3. No damped oscillation}

Real rates still permit a concentration to overshoot its equilibrium value. Show that the linearised motion has at most $q-1$ such crossings, where $q$ is the number of distinct nonzero relaxation rates. Find also a quadratic measure of the deviation that falls monotonically.

\textbf{Solution.} Since $J$ is diagonalisable, each component of the deviation has the form
\begin{equation}
f(t)=\sum_{k=1}^{q}a_k e^{-\lambda_k t},
\label{eq:sum}
\end{equation}
with real $a_k$ and distinct $\lambda_k>0$. Drop the terms with $a_k=0$ and suppose that $p\ge1$ terms remain. The claim is that $f$ has at most $p-1$ real zeros. For $p=1$ it has none. For $p>1$, multiply $f$ by $e^{\lambda_1t}$, where $\lambda_1$ belongs to one of the remaining terms. The zeros are unchanged, and differentiation removes the constant term, leaving $p-1$ exponentials. By induction this derivative has at most $p-2$ zeros. By Rolle's theorem a zero of the derivative lies between any two neighbouring zeros of the function, so $f$ has at most $p-1\le q-1$ zeros.

A damped oscillation $e^{-\gamma t}\cos(\omega t+\varphi)$ with $\omega\ne0$ changes sign infinitely often. It cannot be a component of the linearised motion.

For the monotone measure take
\begin{equation}
\Phi=\frac12\sum_i\frac{(\delta c_i)^2}{c_i^*},\qquad
\frac{d\Phi}{dt}=\delta\mathbf c^{T}C^{-1}J\,\delta\mathbf c
=-\left|R_0^{1/2}N^{T}C^{-1}\delta\mathbf c\right|^2\le0 .
\end{equation}
For $\delta\mathbf c=N\boldsymbol\xi$ the derivative vanishes only if $N^{T}C^{-1}N\boldsymbol\xi=0$. Multiplication by $\boldsymbol\xi^{T}$ then gives $\delta\mathbf c^{T}C^{-1}\delta\mathbf c=0$, hence $\delta\mathbf c=0$. So $\Phi$ decreases strictly until equilibrium, even while a single concentration overshoots.

\subsection*{Problem 4. A nonlinear network in a gate oxide}

A model gate oxide holds hydrogen atoms H, molecules H$_2$, empty traps T and filled traps TH, all uniformly distributed. The steps are
\begin{equation}
2\,\mathrm H\rightleftharpoons\mathrm H_2,\qquad
\mathrm H+\mathrm T\rightleftharpoons\mathrm{TH}.
\end{equation}
The assumed equilibrium concentrations of H, H$_2$, T and TH are 0.02, 0.05, 0.04 and 0.1 mol\,m$^{-3}$. The assumed exchange rates of the two steps are 0.002 and 0.006 mol\,m$^{-3}$\,s$^{-1}$. Find the relaxation rates.

\textbf{Solution.} In the order H, H$_2$, T, TH,
\begin{equation}
N=\begin{pmatrix}-2&-1\\1&0\\0&-1\\0&1\end{pmatrix}.
\end{equation}
Its rank is 2, so two of the four eigenvalues vanish. They belong to the conserved totals $c_{\mathrm H}+2c_{\mathrm H_2}+c_{\mathrm{TH}}$ and $c_{\mathrm T}+c_{\mathrm{TH}}$. The other two follow from \eqref{eq:Gamma}, whose elements are
\begin{equation}
\begin{aligned}
\Gamma_{11}&=r^0_1\left(\frac4{c^*_{\mathrm H}}+\frac1{c^*_{\mathrm H_2}}\right),\qquad
\Gamma_{12}=\Gamma_{21}=\frac{2\sqrt{r^0_1r^0_2}}{c^*_{\mathrm H}},\\
\Gamma_{22}&=r^0_2\left(\frac1{c^*_{\mathrm H}}+\frac1{c^*_{\mathrm T}}+\frac1{c^*_{\mathrm{TH}}}\right).
\end{aligned}
\end{equation}
The relaxation rates are
\begin{equation}
\lambda_\pm=\frac{\Gamma_{11}+\Gamma_{22}}2\pm
\sqrt{\left(\frac{\Gamma_{11}-\Gamma_{22}}2\right)^2+\Gamma_{12}^2}.
\end{equation}
The radicand is a sum of squares, which shows their reality directly. The elements are $\Gamma_{11}=$ 0.440 s$^{-1}$, $\Gamma_{22}=$ 0.510 s$^{-1}$ and $\Gamma_{12}=$ 0.346 s$^{-1}$. They give $\lambda_+=$ 0.823 s$^{-1}$ and $\lambda_-=$ 0.127 s$^{-1}$, so the slower mode of the model has the time constant 7.88 s. By Problem 3, each concentration crosses its equilibrium value at most once in the linearised motion.

\subsection*{Problem 5. First-order networks at all times}

Let every step be an isomerisation $\mathrm A_i\rightleftharpoons\mathrm A_j$ with rate constants $k_{i\to j}$ and $k_{j\to i}$, and let the network be connected. Show that the preceding results then hold for deviations of any size. Then use a three-state cycle, with constant $a>0$ in one sense and $b>0$ in the other, to show that detailed balance is needed.

\textbf{Solution.} All rates are linear in the concentrations, so $d\mathbf c/dt=K\mathbf c$ with a constant matrix $K$. Choose $\mathbf c^*$ with the same total concentration as the initial state. Since $K\mathbf c^*=0$,
\begin{equation}
\frac{d\,\delta\mathbf c}{dt}=K\,\delta\mathbf c ,
\end{equation}
and no higher-order term has been dropped. $K$ equals its own Jacobian, so under detailed balance it has the form \eqref{eq:J}. The sum \eqref{eq:sum} and the bound on crossings hold for every initial composition and every $t\ge0$.

For the cycle,
\begin{equation}
K=\begin{pmatrix}-(a+b)&b&a\\a&-(a+b)&b\\b&a&-(a+b)\end{pmatrix}.
\end{equation}
The vectors $(1,\zeta,\zeta^2)$ with $\zeta^3=1$ are eigenvectors with eigenvalue $-(a+b)+b\zeta+a\zeta^2$. The root $\zeta=1$ gives the eigenvalue 0 and a uniform stationary state. The other two roots give
\begin{equation}
-\frac32(a+b)\pm i\,\frac{\sqrt3}2(a-b).
\end{equation}
In the uniform state the one-way rates of each step balance if and only if $a=b$. This is also the condition for a real spectrum. For $a\ne b$ the stationary state carries a circulating flux, and perturbations spiral towards it. A stationary state alone therefore does not guarantee real rates.

\subsection*{Problem 6. Spectrum of the butene isomers}

In a model closed reactor with a fixed amount of catalyst, 1-butene (1), \textit{cis}-2-butene (c) and \textit{trans}-2-butene (t) interconvert by three reversible steps. The rates are assumed to be first order in the mole fractions $x_i$. The assumed equilibrium fractions are $x_1^*=$ 0.15, $x_c^*=$ 0.3 and $x_t^*=$ 0.55. The assumed rate constants are $k_{1\to c}=$ 0.9, $k_{1\to t}=$ 0.3 and $k_{c\to t}=$ 0.1 s$^{-1}$. Find the reverse constants from detailed balance, and then the relaxation rates.

\textbf{Solution.} Detailed balance gives $k_{j\to i}=k_{i\to j}x_i^*/x_j^*$. The reverse constants are $k_{c\to1}=$ 0.450 s$^{-1}$, $k_{t\to1}=$ 0.0818 s$^{-1}$ and $k_{t\to c}=$ 0.0545 s$^{-1}$. With the symmetric exchange rates $w_{ij}=k_{i\to j}x_i^*=w_{ji}$ and $X=\mathrm{diag}(x_1^*,x_c^*,x_t^*)$, the rate matrix is
\begin{equation}
K=-WX^{-1},\qquad
W=\begin{pmatrix}
w_{1c}+w_{1t}&-w_{1c}&-w_{1t}\\
-w_{1c}&w_{1c}+w_{ct}&-w_{ct}\\
-w_{1t}&-w_{ct}&w_{1t}+w_{ct}
\end{pmatrix}.
\end{equation}
One relaxation rate is zero, because the fractions keep their sum. The other two have as their sum the trace $\sigma$ of $-K$, which is the sum of all six rate constants. Their product $\pi_2$ is the sum of the principal $2\times2$ minors of $-K$. Each principal $2\times2$ minor of $W$ equals $w_{1c}w_{1t}+w_{1c}w_{ct}+w_{1t}w_{ct}$. Dividing by $x_i^*x_j^*$ for each pair and adding, with $x_1^*+x_c^*+x_t^*=1$, gives
\begin{equation}
\pi_2=\frac{w_{1c}w_{1t}+w_{1c}w_{ct}+w_{1t}w_{ct}}{x_1^*x_c^*x_t^*},\qquad
\lambda_{f,s}=\frac{\sigma\pm\sqrt{\sigma^2-4\pi_2}}2 .
\end{equation}
By Problem 2 the radicand cannot be negative. For the model, $\sigma=$ 1.89 s$^{-1}$ and $\pi_2=$ 0.464 s$^{-2}$. The fast rate is $\lambda_f=$ 1.60 s$^{-1}$ and the slow rate is $\lambda_s=$ 0.291 s$^{-1}$.

\subsection*{Problem 7. Wei--Prater paths}

The Wei--Prater analysis describes the composition by its components along the eigenvectors of $K$, which evolve independently. For the model of Problem 6, find (a) a mixture without \textit{trans}-2-butene that approaches equilibrium along a straight line in composition space, and (b) the course of the reaction from pure 1-butene.

\textbf{Solution.} (a) The columns of $K$ sum to zero, so an eigenvector with $\lambda\ne0$ has components that sum to zero. Scale it to $\mathbf u=(\rho,1,-1-\rho)$. The first row of $K\mathbf u=-\lambda\mathbf u$ gives
\begin{equation}
\rho=\frac{k_{c\to1}-k_{t\to1}}{k_{1\to c}+k_{1\to t}+k_{t\to1}-\lambda}.
\end{equation}
The values are $\rho_s=$ 0.371 for the slow mode and $\rho_f=$ −1.17 for the fast one. The general solution is
\begin{equation}
\mathbf x(t)=\mathbf x^*+\alpha_s\mathbf u_se^{-\lambda_st}+\alpha_f\mathbf u_fe^{-\lambda_ft}.
\end{equation}
The path is a straight line through $\mathbf x^*$ if one amplitude vanishes. With $\alpha_f=0$, the initial \textit{trans} fraction is zero for $\alpha_s=x_t^*/(1+\rho_s)$. The required mixture has the fractions 0.299 of 1-butene and 0.701 of \textit{cis}-2-butene. Along its path $x_t=x_t^*(1-e^{-\lambda_st})$, so a single exponential describes the whole conversion.

(b) The weighted orthogonality \eqref{eq:orth}, with $X$ in place of $C$, projects out each amplitude. Since $X^{-1}\mathbf x^*=(1,1,1)$ and the components of $\mathbf u$ sum to zero, pure 1-butene gives
\begin{equation}
\alpha=\frac{\mathbf u^{T}X^{-1}(\mathbf x(0)-\mathbf x^*)}{\mathbf u^{T}X^{-1}\mathbf u}
=\frac{\rho/x_1^*}{\rho^2/x_1^*+1/x_c^*+(1+\rho)^2/x_t^*}
\end{equation}
for each mode. The results are $\alpha_s=$ 0.323 and $\alpha_f=$ −0.623. Because $u_c=1$ in both modes, these are also the two amplitudes in
\begin{equation}
x_c(t)=x_c^*+\alpha_se^{-\lambda_st}+\alpha_fe^{-\lambda_ft}.
\end{equation}
They have opposite signs. The \textit{cis} fraction crosses its equilibrium value at $t_\times$ and peaks at $t_m$, where
\begin{equation}
t_\times=\frac{\ln(-\alpha_f/\alpha_s)}{\lambda_f-\lambda_s},\qquad
t_m=\frac{\ln\left[-\lambda_f\alpha_f/(\lambda_s\alpha_s)\right]}{\lambda_f-\lambda_s}.
\end{equation}
Here $t_\times=$ 0.504 s and $t_m=$ 1.81 s, and the peak fraction is 0.456. After the peak the \textit{cis} fraction falls monotonically towards $x_c^*$ without a second crossing.

The deviation of 1-butene has the amplitudes $\rho_s\alpha_s$ and $\rho_f\alpha_f$, both positive, so its fraction falls throughout. The deviation of \textit{trans}-2-butene has the amplitudes $-(1+\rho_s)\alpha_s$ and $-(1+\rho_f)\alpha_f$, both negative here, so its fraction rises throughout. The single overshoot of the \textit{cis} isomer is the most that two real relaxation rates allow. Under detailed balance and first-order kinetics, no initial composition of the three butenes can produce a damped oscillation.